# Interband optical absorption by Dirac cones in a two-dimensional sheet: verification in Python

```python
# Result under test: for g=4 Dirac cones Re sigma_inter = sigma0*G(E), sigma0 = e^2/(4 hbar),
# G(E)=sinh(E/2kT)/(cosh(mu/kT)+cosh(E/2kT)), E = photon energy; Z0*sigma0 = pi*alpha;
# sheet absorbance A = Re s/|1+s/2|^2, s = Z0*sigma; honeycomb lattice, to second order in E/t: 1+(E/3t)^2;
# for circular cones an NxN Gamma-centred grid with Gaussian smearing eta has first-shell aliasing envelope
# B = 6 sqrt(2/(pi E s)) (1+(eta^2 s/E)^2)^(1/4) exp(-eta^2 s^2/2), s = N/(sqrt(3) t).
# Symbols: t hopping (eV), a lattice constant (A), d bond length, hv = hbar*v (eV A),
# K zone corner, hw photon energy (eV). Conductivities are given in units of sigma0.
import numpy as np
from scipy import constants as C
from scipy.special import j0, ndtr, expit
from scipy.integrate import quad
from scipy.optimize import brentq
from numpy.polynomial.legendre import leggauss

pi = np.pi
t, a = 3.0, 2.5
d = a/np.sqrt(3)
hv = np.sqrt(3)*t*a/2
ang = 2*pi*np.arange(3)/3
delta = d*np.stack([np.cos(ang), np.sin(ang)], 1)
avec = np.array([delta[0]-delta[1], delta[0]-delta[2]])
bvec = 2*pi*np.linalg.inv(avec).T
cell = abs(np.linalg.det(avec))
K = np.array([0.0, 4*pi/(3*a)])

def gl(n, lo, hi):
    x, w = leggauss(n)
    return lo+(hi-lo)*(x+1)/2, w*(hi-lo)/2
def gauss(x, eta): return np.exp(-x**2/(2*eta**2))/(eta*np.sqrt(2*pi))
def G_closed(E, mu, kT): return np.sinh(E/(2*kT))/(np.cosh(mu/kT)+np.cosh(E/(2*kT)))
def fermi(e, mu, kT): return expit(-(e-mu)/kT)
def G_fermi(E, mu, kT): return fermi(-E/2, mu, kT)-fermi(E/2, mu, kT)
def offdiag(z):
    M = np.zeros((len(z), 2, 2), complex)
    M[:, 0, 1] = z; M[:, 1, 0] = np.conj(z)
    return M
def fk(k): return np.exp(1j*(k@delta.T)).sum(1)
def solve(h, dh):
    w, U = np.linalg.eigh(offdiag(h))
    v, c = U[:, :, 0], U[:, :, 1]
    me = lambda l, r: np.stack([np.einsum('ni,nij,nj->n', l.conj(), offdiag(dh[:, i]), r)
                                for i in (0, 1)], 1)
    return w[:, 1]-w[:, 0], me(c, v), (me(c, c)-me(v, v)).real
def bands(k):
    ph = np.exp(1j*(k@delta.T))
    return solve(-t*ph.sum(1), -t*(ph@(1j*delta)))

def contour(E, valley=1, nphi=48):
    E = np.atleast_1d(E).astype(float)
    phi = 2*pi*(np.arange(nphi)+0.3)/nphi
    n = np.tile(np.stack([np.cos(phi), np.sin(phi)], 1), (len(E), 1))
    Er = np.repeat(E, nphi); q = Er/(2*hv)
    for _ in range(10):
        e, vcv, dE = bands(valley*K+q[:, None]*n)
        slope = (dE*n).sum(1)
        q = q-(e-Er)/slope
    assert np.max(abs(e-Er)) < 1e-12
    comp = lambda i, j: 8/E*(q*(vcv[:, i].conj()*vcv[:, j]).real/slope).reshape(-1, nphi).mean(1)
    return comp(0, 0), comp(1, 1), comp(0, 1)

def lattice_sum(N, hw, eta, occ=lambda E: (E > 1e-9)*1.0):
    m = np.arange(N)/N
    k = np.stack(np.meshgrid(m, m), -1).reshape(-1, 2)@bvec
    k = k[2*t*abs(fk(k)) < hw+10*eta]
    E, vcv, _ = bands(k)
    return 8*pi/(hw*cell*N*N)*np.sum(abs(vcv[:, 0])**2*occ(E)*gauss(hw-E, eta))
def smeared_ref(hw, eta, occ=lambda E: 1.0):
    E, w = gl(60, max(0.0, hw-8*eta), hw+8*eta)
    return np.sum(w*contour(E)[0]*E/hw*occ(E)*gauss(hw-E, eta))
def envelope(N, hw, eta):
    s = N/(np.sqrt(3)*t)
    return 6*np.sqrt(2/(pi*hw*s))*(1+(eta**2*s/hw)**2)**0.25*np.exp(-eta**2*s**2/2)
def N_needed(hw, eta, eps):
    N = 3
    while envelope(N, hw, eta) > eps: N += 1
    return N

# cone matrix element, velocity and expansion of f from the lattice Hamiltonian
phi = np.linspace(0.1, 6.2, 25); n = np.stack([np.cos(phi), np.sin(phi)], 1)
E, vcv, dE = bands(K+1e-4*n)
assert np.allclose(E, 2*hv*1e-4, rtol=1e-3)
assert np.allclose(abs(vcv[:, 0])**2/hv**2, np.sin(phi)**2, atol=1e-3)
kk = K+0.1*n; sh = np.array([1e-5, 0.0])
assert np.allclose((bands(kk+sh)[0]-bands(kk-sh)[0])/2e-5, bands(kk)[2][:, 0], atol=1e-6)
wz = 0.02*np.exp(1j*phi)
u = wz+0.25j*wz.conj()**2-wz**2*wz.conj()/8
assert np.max(abs(fk(K+0.02/d*n)-1.5j*u)) < 0.3*0.02**4

# real-time propagation, one cone, hbar=v=e=1: absorbed energy per area; one cone gives sigma0/4 = 1/16
A0, tau, dt = 1e-3, 6.0, 0.02
qn, qw = gl(80, 0.0, 1.1); pa = 2*pi*(np.arange(8)+0.5)/8
q = np.repeat(qn, 8); wq = np.repeat(qw*qn, 8)*(2*pi/8)/(4*pi**2)
z0 = q*np.exp(1j*np.tile(pa, 80))
up = np.ones((2, len(q)), complex)/np.sqrt(2)
dn = np.array([-z0/q, z0/q])/np.sqrt(2)
times = np.arange(-6*tau+dt/2, 6*tau, dt)
for tm in times:
    z = z0+A0*np.exp(-tm**2/(2*tau**2))*np.cos(tm)
    c_, s_ = np.cos(abs(z)*dt), dt*np.sinc(abs(z)*dt/pi)
    up, dn = c_*up-1j*s_*z.conj()*dn, c_*dn-1j*s_*z*up
en = 2*(dn.conj()*z0*up).real
dEv, dEc = en[0]+q, en[1]-q
field = A0*np.exp(-times**2/(2*tau**2))*(np.sin(times)+times/tau**2*np.cos(times))
td_ratio = 16*np.sum(wq*dEv)/(np.sum(field**2)*dt)
assert abs(td_ratio-1) < 5e-4
W_doped = np.sum(wq*(fermi(-q, 0.5, 0.1)*dEv+fermi(q, 0.5, 0.1)*dEc))
om, ow = gl(200, 0.0, 2.5)
At = A0*tau*np.sqrt(pi/2)*(np.exp(-tau**2*(om-1)**2/2)+np.exp(-tau**2*(om+1)**2/2))
td_doped = W_doped/(np.sum(ow*G_closed(om, 0.5, 0.1)*om**2*At**2)/(16*pi))
assert abs(td_doped-1) < 5e-4

# anisotropic cone vx=1.5, vy=1
p = 2*pi*(np.arange(200)+0.5)/200
e1, v1, _ = solve(1.5*np.cos(p)-1j*np.sin(p), np.tile(np.array([1.5, -1j]), (200, 1)))
an = [8*np.mean(abs(v1[:, i])**2/e1**2) for i in (0, 1)]
assert abs(an[0]-1.5) < 1e-10 and abs(an[1]-1/1.5) < 1e-10

# lattice contour: isotropy, valleys, quadratic correction
xx, yy, xy = contour([0.1, 0.5, 1.0]); x2 = contour([0.1, 0.5, 1.0], -1)[0]
assert np.allclose(xx, yy, atol=1e-9) and np.max(abs(xy)) < 1e-9 and np.allclose(xx, x2, atol=1e-9)
coef = (xx[0]-1)/(0.1/(3*t))**2
assert abs(coef-1) < 2e-3

# sheet optics against a thin slab
sigma0 = C.e**2/(4*C.hbar); Z0 = C.mu_0*C.c; s0 = Z0*sigma0
assert abs(s0/(pi*C.alpha)-1) < 1e-8
hw, eta, eps = 0.5, 0.1, 0.01
kd = hw*C.e/(C.hbar*C.c)*1e-11
for s in (s0, s0*(0.7-2j)):
    nn = np.sqrt(1+1j*s/kd); r1 = (1-nn)/(1+nn); ph = np.exp(1j*nn*kd)
    rs = r1*(1-ph**2)/(1-r1**2*ph**2); ts = (1-r1**2)*ph/(1-r1**2*ph**2)
    assert abs(1-abs(rs)**2-abs(ts)**2-np.real(s)/abs(1+s/2)**2) < 1e-6
    assert abs(abs(ts)**2-1/abs(1+s/2)**2) < 1e-6

# Pauli edge
mu, kT, eta2 = 0.2, 0.025, 0.03
Eg = np.linspace(0, 1, 20001)
assert np.allclose(G_fermi(Eg, mu, kT), G_closed(Eg, mu, kT), atol=1e-12)
assert abs(G_fermi(2*mu, mu, kT)-0.5*np.tanh(mu/kT)) < 1e-12
width = (brentq(lambda x: G_fermi(x, mu, kT)-0.9, 0, 1)-brentq(lambda x: G_fermi(x, mu, kT)-0.1, 0, 1))
assert abs(width/(4*np.log(9)*kT)-1) < 1e-4
dG = np.gradient(G_fermi(Eg, mu, 0.01), Eg)
assert abs(np.sqrt(np.sum(dG*(Eg-2*mu)**2)/np.sum(dG))/(2*pi*0.01/np.sqrt(3))-1) < 1e-3

# smearing bias
tip = lambda x: ndtr(x)+np.exp(-x*x/2)/np.sqrt(2*pi)/x
assert abs(quad(lambda x: x*gauss(hw-x, hw/2), 0, 8*hw)[0]/hw-tip(2.0)) < 1e-8
ref = smeared_ref(hw, eta); curv = (hw**2+3*eta**2)/(9*t*t)
assert abs((ref-tip(hw/eta))/curv-1) < 0.05
hE = lambda x: x*G_closed(x, mu, kT)/hw
h2 = (hE(hw+1e-4)-2*hE(hw)+hE(hw-1e-4))/1e-8
for et, tol in ((0.005, 0.01), (eta2, 0.10)):
    En, Ew = gl(80, hw-8*et, hw+8*et)
    bias = np.sum(Ew*En/hw*G_fermi(En, mu, kT)*gauss(hw-En, et))-G_fermi(hw, mu, kT)
    assert abs(bias/(et**2/2*h2)-1) < tol

# explicit cone sum on the grid against the Poisson series; saddle form of the first shell
En, Ew = gl(400, 0.0, hw+10*eta)
I = lambda s: np.sum(Ew*En*gauss(hw-En, eta)*j0(En*s))/hw
cone = {}
for N in (90, 91):
    M = int((hw+10*eta)/(2*hv)/(2*pi/(a*N)))+3
    c0 = np.round(N*(avec@K)/(2*pi)); r = np.arange(-M, M+1)
    qq = (np.stack(np.meshgrid(r, r), -1).reshape(-1, 2)+c0)@bvec/N-K
    direct = 8*pi/(hw*cell*N*N)*hv**2*np.sum(gauss(hw-2*hv*np.hypot(qq[:, 0], qq[:, 1]), eta))
    Rs = [i*avec[0]+j*avec[1] for i in range(-6, 7) for j in range(-6, 7)]
    series = sum(np.cos(N*K@R)*I(N*np.hypot(*R)/(2*hv)) for R in Rs)
    assert abs(direct-series) < 1e-5
    cone[N] = (direct, series)
for N in range(140, 190, 7):
    s = N/(np.sqrt(3)*t)
    sad = 6*(np.sqrt(2/(pi*s)*(hw+1j*eta**2*s))*np.exp(1j*(hw*s-pi/4)-eta**2*s**2/2)).real/hw
    assert abs(6*I(s)-sad) < 0.03*envelope(N, hw, eta)

# lattice grid sums; the factor 1.4 allows for trigonal warping of the ring velocity
ratios = [abs(lattice_sum(N, hw, eta)-ref)/envelope(N, hw, eta) for N in range(150, 187)]
assert 0.6 < max(ratios) < 1.4
N1 = N_needed(hw, eta, eps); s1 = lattice_sum(N1, hw, eta)
assert abs(s1-ref) < 1.4*eps
half = max(abs(lattice_sum(N, hw, eta)-ref) for N in range(72, 94, 3))
coarse = lattice_sum(30, hw, eta)
assert half > 10*eps and coarse < 0.01
Nh = N_needed(hw/2, eta/2, eps); sh_, refh = lattice_sum(Nh, hw/2, eta/2), smeared_ref(hw/2, eta/2)
assert abs(sh_-refh) < 1.4*eps
occ = lambda x: G_fermi(x, mu, kT)
N2 = N_needed(hw, eta2, eps); s2 = lattice_sum(N2, hw, eta2, occ); ref2 = smeared_ref(hw, eta2, occ)
assert abs(s2-ref2) < 1.5*eps

P = print
P(f"inputs: t = {t} eV, a = {a} A, hw = {hw} eV, eta = {eta} eV, eps = {eps}")
P(f"hbar v = {hv:.4f} eV A, v = {hv*1e-10*C.e/C.hbar:.4e} m/s")
P(f"sigma0 = {sigma0:.5e} S = {sigma0*C.h/C.e**2:.5f} e^2/h, Z0 = {Z0:.3f} ohm")
P(f"pi alpha = {pi*C.alpha:.6f}")
P(f"sheet A = {s0/(1+s0/2)**2:.6f}, T = {1/(1+s0/2)**2:.6f}, R = {(s0/2)**2/(1+s0/2)**2:.4e}")
P(f"time-domain sigma/sigma0, undoped = {td_ratio:.5f}")
P(f"time-domain energy / prediction with G = {td_doped:.5f}")
P(f"cone vx/vy=1.5: sxx = {an[0]:.5f}, syy = {an[1]:.5f} sigma0")
for e_, x_ in zip((0.1, 0.5, 1.0), xx):
    P(f"lattice hw = {e_} eV: sigma = {x_:.6f}, 1+(hw/3t)^2 = {1+(e_/(3*t))**2:.6f} sigma0")
P(f"(sigma/sigma0-1)/(hw/3t)^2 at 0.1 eV = {coef:.4f}")
P(f"ring radius q0 = {hw/(2*hv):.5f} 1/A, |b| = {np.hypot(*bvec[0]):.4f} 1/A")
for x_ in (2.0, 3.0, 5.0): P(f"cone smearing factor at hw/eta = {x_}: {tip(x_):.7f}")
P(f"smeared lattice value = {ref:.5f}, 1+(hw^2+3eta^2)/9t^2 = {1+curv:.5f} sigma0")
for N in cone: P(f"cone N = {N}: grid = {cone[N][0]:.6f}, Poisson = {cone[N][1]:.6f} sigma0")
for N in (30, 90, 120, 150, 180): P(f"envelope B({N}) = {envelope(N, hw, eta):.4g}")
P(f"N needed = {N1} ({N1*N1} points), N hw/t = {N1*hw/t:.2f}")
P(f"rough rule (t/eta) sqrt(6 ln(1/eps)) = {t/eta*np.sqrt(6*np.log(1/eps)):.1f}")
P(f"at N needed: dk = {np.hypot(*bvec[0])/N1:.5f} 1/A, energy step = {4*pi*t/N1:.4f} eV")
P(f"at N needed: ring radius = {hw*N1/(4*pi*t):.3f} steps, sigma = {s1:.5f} sigma0")
P(f"max |error|/B for N = 150..186: {max(ratios):.3f}")
P(f"max |error| for N = 72..93 (multiples of 3): {half:.3f} sigma0")
P(f"N = 30: step = {4*pi*t/30:.4f} eV, radius = {hw*30/(4*pi*t):.3f} steps, sigma = {coarse:.2e} sigma0")
P(f"hw = {hw/2} eV, eta = {eta/2} eV: N = {Nh}, grid = {sh_:.5f}, converged = {refh:.5f} sigma0")
P(f"doped: mu = {mu} eV, kT = {kT} eV ({kT*C.e/C.k:.1f} K), eta = {eta2} eV")
for e_ in (0.2, 0.3, 0.4, 0.5, 0.6):
    g_ = G_closed(e_, mu, kT)
    P(f"hw = {e_} eV: G = {g_:.5f}, pi alpha G = {pi*C.alpha*g_:.6f}")
P(f"edge 10-90% width = {width:.4f} eV, edge st. dev. = {2*pi*kT/np.sqrt(3):.4f} eV")
P(f"edge smearing bias at 0.5 eV = {bias:.5f}, estimate = {eta2**2/2*h2:.5f} sigma0")
P(f"doped: N needed = {N2} ({N2*N2} points), grid = {s2:.5f}, converged = {ref2:.5f} sigma0")
P("all assertions hold")
```

Printed output:

```
inputs: t = 3.0 eV, a = 2.5 A, hw = 0.5 eV, eta = 0.1 eV, eps = 0.01
hbar v = 6.4952 eV A, v = 9.8679e+05 m/s
sigma0 = 6.08534e-05 S = 1.57080 e^2/h, Z0 = 376.730 ohm
pi alpha = 0.022925
sheet A = 0.022409, T = 0.977463, R = 1.2843e-04
time-domain sigma/sigma0, undoped = 0.99995
time-domain energy / prediction with G = 0.99995
cone vx/vy=1.5: sxx = 1.50000, syy = 0.66667 sigma0
lattice hw = 0.1 eV: sigma = 1.000123, 1+(hw/3t)^2 = 1.000123 sigma0
lattice hw = 0.5 eV: sigma = 1.003100, 1+(hw/3t)^2 = 1.003086 sigma0
lattice hw = 1.0 eV: sigma = 1.012560, 1+(hw/3t)^2 = 1.012346 sigma0
(sigma/sigma0-1)/(hw/3t)^2 at 0.1 eV = 1.0002
ring radius q0 = 0.03849 1/A, |b| = 2.9021 1/A
cone smearing factor at hw/eta = 2.0: 1.0042454
cone smearing factor at hw/eta = 3.0: 1.0001274
cone smearing factor at hw/eta = 5.0: 1.0000000
smeared lattice value = 1.00348, 1+(hw^2+3eta^2)/9t^2 = 1.00346 sigma0
cone N = 90: grid = 0.928048, Poisson = 0.928048 sigma0
cone N = 91: grid = 1.042390, Poisson = 1.042390 sigma0
envelope B(30) = 2.393
envelope B(90) = 0.3734
envelope B(120) = 0.1027
envelope B(150) = 0.02099
envelope B(180) = 0.003145
N needed = 163 (26569 points), N hw/t = 27.17
rough rule (t/eta) sqrt(6 ln(1/eps)) = 157.7
at N needed: dk = 0.01780 1/A, energy step = 0.2313 eV
at N needed: ring radius = 2.162 steps, sigma = 1.00514 sigma0
max |error|/B for N = 150..186: 0.988
max |error| for N = 72..93 (multiples of 3): 0.754 sigma0
N = 30: step = 1.2566 eV, radius = 0.398 steps, sigma = 4.54e-12 sigma0
hw = 0.25 eV, eta = 0.05 eV: N = 325, grid = 1.00372, converged = 1.00087 sigma0
doped: mu = 0.2 eV, kT = 0.025 eV (290.1 K), eta = 0.03 eV
hw = 0.2 eV: G = 0.01798, pi alpha G = 0.000412
hw = 0.3 eV: G = 0.11920, pi alpha G = 0.002733
hw = 0.4 eV: G = 0.50000, pi alpha G = 0.011463
hw = 0.5 eV: G = 0.88080, pi alpha G = 0.020193
hw = 0.6 eV: G = 0.98201, pi alpha G = 0.022513
edge 10-90% width = 0.2197 eV, edge st. dev. = 0.0907 eV
edge smearing bias at 0.5 eV = -0.00999, estimate = -0.01061 sigma0
doped: N needed = 505 (255025 points), grid = 0.87433, converged = 0.87356 sigma0
all assertions hold
```
